# Band Widening under Uniform Compression: One-Band and Oxide Models: test program

```python
"""Band width under compression when hopping scales as (bond length)^-2.

Result under test: with equal site energies, multiplying all lengths by
(1 - x) multiplies the full tight-binding band width W by (1 - x)^-2.
For an oxide conduction band made of cation s and oxygen p orbitals with
site-energy gap Delta and hopping t, the width is instead
W = sqrt(D^2 + 12 t^2) - D, D = Delta/2, so d ln W / d ln t = 1 + D/R,
R = sqrt(D^2 + 12 t^2).
Energies in eV, lengths in nm, masses in free-electron masses.
The cation-oxygen length and the gap are rough values for Ga2O3; both
hoppings are free choices, and the band-edge masses depend on them.
"""
import itertools
import numpy as np
from scipy import constants as sc

HB2_2M = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18      # eV nm^2
COULOMB = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9     # eV nm

x = 0.01                # fractional compression
bond = 0.19             # cation-oxygen length
spacing = 2 * bond      # cation-cation length, straight oxygen bridge
t_one = 0.40            # one-band hopping at the reference length
t_sp = 2.0              # cation s - oxygen p hopping
gap = 5.0               # site-energy gap Delta
site_spread = 0.5       # standard deviation of random site energies
poisson = 0.3
bulk_modulus = 200.0    # GPa
expansion = 6e-6        # linear thermal expansion per K
eps_electronic = 3.5
cation_charge = 1.5     # model ion charge; each of three anions has -1/3 of it
rng = np.random.default_rng(7)


def percent(new, old):
    return 100 * (new / old - 1)


def one_band_width(stretch, displacement=None, site_energy=None, n=6):
    """Full width of a periodic network; hopping from each bond's length."""
    sites = list(itertools.product(range(n), repeat=3))
    index = {s: i for i, s in enumerate(sites)}
    h = np.zeros((n**3, n**3))
    if site_energy is not None:
        h += np.diag(site_energy)
    for s in sites:
        for axis in range(3):
            nb = list(s)
            nb[axis] = (nb[axis] + 1) % n
            i, j = index[s], index[tuple(nb)]
            vector = np.zeros(3)
            vector[axis] = spacing
            if displacement is not None:
                vector = vector + displacement[j] - displacement[i]
            length = np.linalg.norm(np.asarray(stretch) * vector)
            h[i, j] -= t_one * (spacing / length)**2
            h[j, i] = h[i, j]
    e = np.linalg.eigvalsh(h)
    return e[-1] - e[0]


def oxide_width(scale, delta, n=4):
    """Conduction-band width of the s-p lattice by real-space diagonalization."""
    hop = t_sp / scale**2
    cells = list(itertools.product(range(n), repeat=3))
    index = {c: i for i, c in enumerate(cells)}
    m = n**3
    h = np.diag(np.r_[np.full(m, delta / 2), np.full(3 * m, -delta / 2)])
    for c in cells:
        for axis in range(3):
            nb = list(c)
            nb[axis] = (nb[axis] + 1) % n
            p = m * (axis + 1) + index[c]
            for s, sign in ((index[c], 1), (index[tuple(nb)], -1)):
                h[s, p] = h[p, s] = sign * hop
    conduction = np.linalg.eigvalsh(h)[-m:]
    return conduction[-1] - conduction[0]


def oxide_formula(hop, delta):
    return np.sqrt(delta**2 / 4 + 12 * hop**2) - delta / 2


def edge_mass(energy, a):
    k = 0.02 / a
    curvature = (energy(k) - 2 * energy(0.0) + energy(-k)) / k**2
    return 2 * HB2_2M / curvature


def one_band_energy(scale):
    a, hop = spacing * scale, t_one / scale**2
    return lambda k: -2 * hop * (np.cos(k * a) + 2)


def oxide_energy(scale):
    a, hop = spacing * scale, t_sp / scale**2

    def energy(k):
        h = np.diag([gap / 2, -gap / 2, -gap / 2, -gap / 2]).astype(complex)
        h[0, 1] = hop * (np.exp(1j * k * a / 2) - np.exp(-1j * k * a / 2))
        h[1, 0] = np.conj(h[0, 1])
        return np.linalg.eigvalsh(h)[-1]
    return energy


def ionic_gap(a, n):
    """Point-charge part of Delta, summed over neutral cubic cells."""
    r = np.arange(-n, n + 1)
    cells = np.array(list(itertools.product(r, r, r)), float)
    parts = [(np.zeros(3), cation_charge)]
    for axis in range(3):
        for sign in (-0.5, 0.5):
            v = np.zeros(3)
            v[axis] = sign
            parts.append((v, -cation_charge / 6))

    def potential(point):
        total = 0.0
        for shift, charge in parts:
            dist = np.linalg.norm(cells + shift - point, axis=1)
            total += charge * np.sum(1 / dist[dist > 1e-9])
        return COULOMB * total / a
    return potential(np.array([0.5, 0, 0])) - potential(np.zeros(3))


# One band: ordered lattice and a network with unequal bond lengths
s = 1 - x
exact_growth = 100 * (s**-2 - 1)
w0 = one_band_width([1, 1, 1])
w1 = one_band_width([s, s, s])
assert abs(w0 - 12 * t_one) < 1e-9
assert abs(percent(w1, w0) - exact_growth) < 1e-8
assert abs(percent(w1, w0) / 100 - 2 * x - 3 * x**2) < 5 * x**3
w_expanded = one_band_width([1 + x] * 3)
shifts = rng.normal(0, 0.05 * spacing, (216, 3))
net0 = one_band_width([1, 1, 1], shifts)
net1 = one_band_width([s, s, s], shifts)
assert abs(net0 - w0) > 1e-3
assert abs(percent(net1, net0) - exact_growth) < 1e-8

# Random site energies do not scale with the hopping
pairs = []
for _ in range(20):
    levels = rng.normal(0, site_spread, 216)
    pairs.append([one_band_width([1, 1, 1], shifts, levels),
                  one_band_width([s, s, s], shifts, levels)])
rough0, rough1 = np.mean(pairs, axis=0)
assert 0 < percent(rough1, rough0) < exact_growth

# Film: equal in-plane compression, free normal direction
normal = 1 + 2 * poisson / (1 - poisson) * x
film = one_band_width([s, s, normal])
assert abs(film - 4 * t_one * (2 * s**-2 + normal**-2)) < 1e-9

# Oxide s-p band
ox0, ox1 = oxide_width(1, gap), oxide_width(s, gap)
assert abs(ox0 - oxide_formula(t_sp, gap)) < 1e-9
assert abs(ox1 - oxide_formula(t_sp / s**2, gap)) < 1e-9
R = np.sqrt(gap**2 / 4 + 12 * t_sp**2)
exponent = 1 + gap / 2 / R
step = 1e-4
slope = -np.log(oxide_width(1 + step, gap) / oxide_width(1 - step, gap)) \
    / (2 * np.log((1 + step) / (1 - step)))
assert abs(slope - exponent) < 1e-6
small_gap = percent(oxide_width(s, 1e-3), oxide_width(1, 1e-3))
large_gap = percent(oxide_width(s, 500.0), oxide_width(1, 500.0))
assert abs(small_gap - exact_growth) < 0.01
assert abs(large_gap - 100 * (s**-4 - 1)) < 0.01

# Band-edge masses from numerical curvature
m0, m1 = [edge_mass(one_band_energy(q), spacing * q) for q in (1, s)]
mo0, mo1 = [edge_mass(oxide_energy(q), spacing * q) for q in (1, s)]
assert abs(m0 / (HB2_2M / (t_one * spacing**2)) - 1) < 1e-3
assert abs(m1 / m0 - 1) < 1e-6
assert abs(mo0 / (HB2_2M * gap / (t_sp * spacing)**2) - 1) < 1e-3
assert abs(mo1 / mo0 - s**2) < 1e-4

# Electrostatic change of the gap, bare and screened
ion0 = ionic_gap(spacing, 10)
assert abs(ion0 / ionic_gap(spacing, 5) - 1) < 1e-3
rise = ionic_gap(spacing * s, 10) - ion0
assert rise > 0
ox_bare = oxide_width(s, gap + rise)
ox_screened = oxide_width(s, gap + rise / eps_electronic)
assert ox_bare < ox_screened < ox1

print(f"compression x: {100*x:.1f} %")
print(f"cation-oxygen length: {bond:.3f} nm, compressed {bond*s:.4f} nm")
print(f"cation spacing: {spacing:.3f} nm, compressed {spacing*s:.4f} nm")
print("ONE BAND")
print(f"hopping: {t_one:.4f} eV, compressed {t_one/s**2:.4f} eV")
print(f"width: {w0:.4f} eV, compressed {w1:.4f} eV")
print(f"width change: {percent(w1, w0):.4f} %")
print(f"linear term 2x: {200*x:.4f} %, next term 3x^2: {300*x*x:.4f} %")
print(f"width change for 1 % expansion: {percent(w_expanded, w0):.4f} %")
print(f"edge mass: {m0:.3f} m_e, compressed {m1:.3f} m_e")
print(f"unequal-bond network width: {net0:.4f} eV, then {net1:.4f} eV")
print(f"unequal-bond network change: {percent(net1, net0):.4f} %")
print("OXIDE S-P BAND")
print(f"gap Delta: {gap:.2f} eV; D: {gap/2:.2f} eV; R: {R:.4f} eV")
print(f"s-p hopping: {t_sp:.4f} eV, compressed {t_sp/s**2:.4f} eV")
print(f"width: {ox0:.4f} eV, compressed {ox1:.4f} eV")
print(f"width change at fixed gap: {percent(ox1, ox0):.3f} %")
print(f"d ln W / d ln t: {exponent:.4f}")
print(f"change, gap 0.001 eV: {small_gap:.3f} %")
print(f"change, gap 500 eV: {large_gap:.3f} %")
print(f"edge mass: {mo0:.4f} m_e, compressed {mo1:.4f} m_e")
print(f"edge mass change at fixed gap: {percent(mo1, mo0):.2f} %")
print("NEGLECTED EFFECTS")
print(f"ion charges: {cation_charge:.2f} e, {-cation_charge/3:.2f} e")
print(f"point-charge part of gap: {ion0:.2f} eV")
print(f"its rise on compression, bare: {rise:.3f} eV")
print(f"electronic dielectric constant (rough): {eps_electronic:.1f}")
print(f"its rise, screened: {rise/eps_electronic:.3f} eV")
print(f"oxide width change, bare rise: {percent(ox_bare, ox0):.2f} %")
print(f"oxide width change, screened: {percent(ox_screened, ox0):.2f} %")
print(f"site-energy spread: {site_spread:.2f} eV, 20 samples")
print(f"mean width with spread: {rough0:.3f} eV, then {rough1:.3f} eV")
print(f"change with spread, this network size: {percent(rough1, rough0):.2f} %")
print(f"Poisson ratio (rough): {poisson:.2f}")
print(f"film normal expansion: {100*(normal-1):.3f} %")
print(f"film one-band width: {film:.4f} eV")
print(f"film width change: {percent(film, w0):.3f} %")
print(f"thermal expansion coefficient (rough): {expansion:.1e} 1/K")
heated = (1 + expansion * 300)**-2
print(f"one-band width change, 300 K warming: {100*(heated-1):.2f} %")
print(f"bulk modulus (rough): {bulk_modulus:.0f} GPa")
print(f"pressure for the compression: {3*bulk_modulus*x:.1f} GPa")
print("all good")
```

Output:

```
compression x: 1.0 %
cation-oxygen length: 0.190 nm, compressed 0.1881 nm
cation spacing: 0.380 nm, compressed 0.3762 nm
ONE BAND
hopping: 0.4000 eV, compressed 0.4081 eV
width: 4.8000 eV, compressed 4.8975 eV
width change: 2.0304 %
linear term 2x: 2.0000 %, next term 3x^2: 0.0300 %
width change for 1 % expansion: -1.9704 %
edge mass: 0.660 m_e, compressed 0.660 m_e
unequal-bond network width: 4.8255 eV, then 4.9235 eV
unequal-bond network change: 2.0304 %
OXIDE S-P BAND
gap Delta: 5.00 eV; D: 2.50 eV; R: 7.3655 eV
s-p hopping: 2.0000 eV, compressed 2.0406 eV
width: 4.8655 eV, compressed 4.9979 eV
width change at fixed gap: 2.723 %
d ln W / d ln t: 1.3394
change, gap 0.001 eV: 2.031 %
change, gap 500 eV: 4.101 %
edge mass: 0.3298 m_e, compressed 0.3233 m_e
edge mass change at fixed gap: -1.99 %
NEGLECTED EFFECTS
ion charges: 1.50 e, -0.50 e
point-charge part of gap: 22.62 eV
its rise on compression, bare: 0.228 eV
electronic dielectric constant (rough): 3.5
its rise, screened: 0.065 eV
oxide width change, bare rise: 1.17 %
oxide width change, screened: 2.28 %
site-energy spread: 0.50 eV, 20 samples
mean width with spread: 5.131 eV, then 5.221 eV
change with spread, this network size: 1.76 %
Poisson ratio (rough): 0.30
film normal expansion: 0.857 %
film one-band width: 4.8379 eV
film width change: 0.789 %
thermal expansion coefficient (rough): 6.0e-06 1/K
one-band width change, 300 K warming: -0.36 %
bulk modulus (rough): 200 GPa
pressure for the compression: 6.0 GPa
all good
```
